**Surface charge, dangling bonds and recombination velocity**

The program studies the surface recombination velocity $S$ of n-type silicon with a fixed density $N$ of surface defects and a net surface charge $Q$. It asserts that the Shockley-Read-Hall formula agrees with numerically solved capture and emission kinetics, and that the relation between charge and band bending agrees with direct integration of Poisson's equation. It also asserts the position, height and uniqueness of the maximum of $S$ for defects with a single level, and the law $S\propto N/Q^2$ at strong charge of either sign. In the example, $10^{11}$ defects per cm² give 917 cm/s at flat band but 0.37 cm/s under a net charge of $10^{12}$ cm⁻². A wafer with 100 times fewer defects and no band bending gives 9.2 cm/s. A model with three charge states per dangling bond keeps this ordering, with 3.7 cm/s against 40 cm/s. The output also sizes degeneracy, Auger recombination, quasi-Fermi-level drop, oxide field and random charge placement. For confinement it gives a triangular-well level and the effect of an assumed 1 nm shift, a factor of 0.55 on $S$. This understates the effect: a self-consistent effective-mass treatment gives a factor of about 0.36.

## Program and output

```python
"""Surface charge can hide dangling bonds from a recombination measurement.

Result under test: at fixed defect density N the surface recombination velocity
    S = N v (n0+p0+dp) / [(ns+n1)/sigma_p + (ps+p1)/sigma_n]
has one maximum as the bands bend, and for large net surface charge Q tends to
    S = N v sigma (n0+p0+dp) 2 eps kT / (q Q)^2,
with q the elementary charge, sigma = sigma_p for Q > 0 and sigma_n for Q < 0.
Symbols: u = band bending / kT (positive: electrons attracted), dp = excess
density at the inner edge of the space-charge layer, nd and pd = carrier
densities there, ns and ps = carrier densities at the surface, v = thermal
velocity, n1 and p1 = carrier densities when the Fermi level is at the defect.
Lengths are in cm; sheet charges are in elementary charges per cm2.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar
from scipy.special import ai_zeros, gamma

q = const.e
T = 300.0
kT = const.k * T
Vt = kT / q
eps = 11.7 * const.epsilon_0 / 100       # F/cm
eps_ox = 3.9 * const.epsilon_0 / 100     # F/cm
ni = 1e10            # cm^-3, rough
donors = 1e15        # cm^-3
DP = 1e14            # cm^-3
v = 1e7              # cm/s, rough
N_A, N_B = 1e9, 1e11     # defects per cm2 on wafers A and B
Q_B = 1e12               # net charge on wafer B, per cm2
MID = (0.0, 1e-15, 1e-15)   # level from midgap (eV), sigma_n, sigma_p (cm2)
# Dangling bond: (+/0) level, then (0/-) level; charged states capture better.
BOND = [(-0.3, 1e-14, 1e-15), (0.3, 1e-15, 1e-14)]
n0 = donors / 2 + np.sqrt(donors**2 / 4 + ni**2)
p0 = ni**2 / n0


def srh_velocity(u, N, level=MID, dp=DP):
    """Closed formula for S in cm/s."""
    E, sn, sp = level
    nd, pd = n0 + dp, p0 + dp
    n1, p1 = ni * np.exp(E / Vt), ni * np.exp(-E / Vt)
    resist = (nd * np.exp(u) + n1) / sp + (pd * np.exp(-u) + p1) / sn
    return N * v * (n0 + p0 + dp) / resist


def kinetics(u, levels, dp=DP):
    """Solve steady occupation from elementary capture and emission.
    Returns electron capture, hole capture (1/s per defect), occupations."""
    n, p = (n0 + dp) * np.exp(u), (p0 + dp) * np.exp(-u)
    m = len(levels)
    M = np.zeros((m + 1, m + 1))
    for i, (E, sn, sp) in enumerate(levels):
        n1, p1 = ni * np.exp(E / Vt), ni * np.exp(-E / Vt)
        gain = v * (sn * n + sp * p1)
        loss = v * (sp * p + sn * n1)
        M[i + 1, i] += gain
        M[i, i] -= gain
        M[i, i + 1] += loss
        M[i + 1, i + 1] -= loss
    M /= np.abs(M).max()
    M[-1] = 1.0
    rhs = np.zeros(m + 1)
    rhs[-1] = 1.0
    f = np.linalg.solve(M, rhs)
    electrons = holes = 0.0
    for i, (E, sn, sp) in enumerate(levels):
        n1, p1 = ni * np.exp(E / Vt), ni * np.exp(-E / Vt)
        electrons += v * sn * (n * f[i] - n1 * f[i + 1])
        holes += v * sp * (p * f[i + 1] - p1 * f[i])
    return electrons, holes, f


def bond_velocity(u, N):
    return N * kinetics(u, BOND)[1] / DP


def sheet_charge(u, dp=DP):
    """Net outside charge (per cm2) that produces band bending u."""
    nd, pd = n0 + dp, p0 + dp
    F = nd * (np.expm1(u) - u) + pd * (np.expm1(-u) + u)
    return np.sign(u) * np.sqrt(2 * eps * kT * max(F, 0.0)) / q


def bending(Q, dp=DP):
    return brentq(lambda u: sheet_charge(u, dp) - Q, -30, 30, xtol=1e-12)


def poisson_profile(us):
    """Integrate Poisson's equation from the neutral interior to the surface.
    Returns charge per cm2, first moment of charge as a potential / Vt,
    and the integral of exp(u) over depth in cm."""
    nd, pd = n0 + DP, p0 + DP
    L = np.sqrt(eps * Vt / (q * (nd + pd)))

    def rhs(x, y):
        u = np.clip(y[0], -40, 40)
        curve = (nd * np.expm1(u) - pd * np.expm1(-u)) / (nd + pd)
        return [y[1], curve, curve, x * curve, np.exp(u)]

    def surface(x, y):
        return y[0] - us
    surface.terminal = True
    start = 1e-5 * np.sign(us)
    sol = solve_ivp(rhs, (0, 60), [start, start, 0, 0, 0], method="DOP853",
                    rtol=1e-10, atol=1e-13, events=surface)
    assert len(sol.t_events[0]) == 1
    X, y = sol.t_events[0][0], sol.y_events[0][0]
    return eps * Vt * y[1] / L / q, X * y[2] - y[3], y[4] * L


# Rate formula against solved occupation kinetics, with unequal cross sections.
for level in (MID, (0.2, 1e-14, 1e-16), (-0.25, 3e-16, 2e-15)):
    for u in (-9.0, -3.0, 0.0, 4.0, 8.0):
        electrons, holes, f = kinetics(u, [level])
        assert abs(electrons / holes - 1) < 1e-5
        assert abs(holes / DP / srh_velocity(u, 1.0, level) - 1) < 1e-5

# Charge formula against direct integration; surface potential against moment.
for Q in (Q_B, -Q_B, 2e10, -2e10):
    us = bending(Q)
    Q_direct, moment, _ = poisson_profile(us)
    assert abs(Q_direct / Q - 1) < 1e-4
    assert abs(moment / us - 1) < 2e-3


# Position, height and uniqueness of the maximum.
def peak(N, level):
    E, sn, sp = level
    nd, pd = n0 + DP, p0 + DP
    n1, p1 = ni * np.exp(E / Vt), ni * np.exp(-E / Vt)
    height = N * v * (n0 + p0 + DP) / (2 * np.sqrt(nd * pd / (sn * sp))
                                       + n1 / sp + p1 / sn)
    return 0.5 * np.log(sp * pd / (sn * nd)), height


for level in (MID, (0.2, 1e-14, 1e-16)):
    best = minimize_scalar(lambda u: -np.log(srh_velocity(u, N_B, level)),
                           bounds=(-15, 15), method="bounded",
                           options={"xatol": 1e-8})
    u_top, S_top = peak(N_B, level)
    assert abs(best.x - u_top) < 1e-3
    assert abs(np.exp(-best.fun) / S_top - 1) < 1e-6
    slope_sign = np.sign(np.diff(srh_velocity(np.linspace(-20, 20, 802),
                                              N_B, level)))
    assert np.count_nonzero(np.diff(slope_sign)) == 1


# Inverse-square law against the full solution for both signs of charge.
def strong_charge_velocity(N, Q, level):
    sigma = level[2] if Q > 0 else level[1]
    return N * v * sigma * (n0 + p0 + DP) * 2 * eps * kT / (q * Q)**2


for level in (MID, (0.1, 1e-14, 1e-16)):
    for Q in (1e12, -1e12, 2e12, -2e12):
        full = srh_velocity(bending(Q), N_B, level)
        assert abs(strong_charge_velocity(N_B, Q, level) / full - 1) < 0.01
bond_slope = np.log(bond_velocity(bending(3e12), N_B)
                    / bond_velocity(bending(1e12), N_B)) / np.log(3)
assert abs(bond_slope + 2) < 0.02

# Worked example.
u_B = bending(Q_B)
S_A = srh_velocity(0.0, N_A)
S_B_flat = srh_velocity(0.0, N_B)
S_B = srh_velocity(u_B, N_B)
S_B_neg = srh_velocity(bending(-Q_B), N_B)
u_top, S_top = peak(N_B, MID)
Q_top = sheet_charge(u_top)
Q_match = brentq(lambda Q: srh_velocity(bending(Q), N_B) - S_A, 1e10, 1e12)
N_least = S_B / (S_top / N_B)
assert S_B < S_A < S_B_flat < S_top
sites = 2 / (0.5431e-7)**2       # Si(100) surface atoms per cm2

# Dangling bond with three charge states; film without any charge.
bond_A, bond_B_flat = bond_velocity(0.0, N_A), bond_velocity(0.0, N_B)
bond_B = bond_velocity(u_B, N_B)
assert bond_B < bond_A


def defect_charge(u):
    f = kinetics(u, BOND)[2]
    return N_B * (f[0] - f[2])


u_bare = brentq(lambda u: sheet_charge(u) - defect_charge(u), -30, 10)
bond_bare = bond_velocity(u_bare, N_B)
film_charge = Q_B - defect_charge(u_B)


# Fermi degeneracy of the accumulated electrons.
def fermi_three_halves(eta):
    g = quad(lambda x: x**1.5 / (np.exp(x - eta) + 1), 0, 60, limit=200)[0]
    return g / gamma(2.5)


Nc = 2.9e19          # cm^-3, rough
eta_d = np.log((n0 + DP) / Nc)
F_d = fermi_three_halves(eta_d)
target = (q * Q_B)**2 / (2 * eps * kT)
u_fermi = brentq(lambda u: Nc * (fermi_three_halves(eta_d + u) - F_d)
                 - (n0 + DP) * u + (p0 + DP) * (np.expm1(-u) + u) - target,
                 1, 15)
fermi_factor = np.exp(u_B - u_fermi)
assert 0.9 < fermi_factor < 1.0

# Confinement: lowest level in a triangular well, and effect of a 1 nm shift.
field = q * Q_B / eps                                # V/cm
mass = 0.916 * const.m_e
E_well = (-ai_zeros(1)[0][0] * (const.hbar**2 / (2 * mass))**(1 / 3)
          * (q * field * 100)**(2 / 3)) / q          # eV
shift_V = field * 1e-7
shift_factor = np.exp(-shift_V / Vt)

# Auger loss in the layer, quasi-Fermi drop, oxide field, random charge.
S_auger = 3e-31 * (n0 + p0 + DP) * Q_B
D_p = 12.0           # cm2/s, rough
drop_B = S_B * DP / (D_p * (p0 + DP)) * poisson_profile(u_B)[2]
drop_top = S_top * DP / (D_p * (p0 + DP)) * poisson_profile(u_top)[2]
assert drop_B < 0.01 and drop_top < 0.05
field_ox = q * Q_B / eps_ox / 1e6                    # MV/cm
d_ox = 50.0                                          # nm
Q_nm = Q_B * 1e-14                                   # per nm2
rms = 1 / np.sqrt(8 * np.pi * Q_nm * d_ox**2)
spread = quad(lambda t: t / (2 * np.pi * (t * t + 1)**3), 0, np.inf)[0]
assert abs(np.sqrt(spread / (Q_nm * d_ox**2)) / rms - 1) < 1e-6


def show(label, value, unit="", digits=3):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("temperature", T, "K")
show("donor density", donors, "cm^-3")
show("intrinsic density", ni, "cm^-3")
show("excess density dp", DP, "cm^-3")
show("thermal velocity", v, "cm/s")
show("cross section, electrons and holes", MID[1], "cm2")
show("defects, wafer A", N_A, "cm^-2")
show("defects, wafer B", N_B, "cm^-2")
show("defects per surface atom, wafer B", N_B / sites)
show("net charge, wafer B", Q_B, "cm^-2")
show("thermal voltage", Vt * 1e3, "mV", 4)
show("S, wafer A, flat band", S_A, "cm/s")
show("S, wafer B, flat band", S_B_flat, "cm/s")
show("S, wafer B, charged", S_B, "cm/s")
show("S, wafer B, charged, inverse-square law",
     strong_charge_velocity(N_B, Q_B, MID), "cm/s")
show("S, wafer B, opposite charge", S_B_neg, "cm/s")
show("suppression, B flat / B charged", S_B_flat / S_B)
show("ratio S of A / S of charged B", S_A / S_B)
show("band bending u, B charged", u_B)
show("surface potential, B charged", u_B * Vt, "V")
show("surface electrons, B charged", (n0 + DP) * np.exp(u_B), "cm^-3")
show("surface holes, B charged", (p0 + DP) * np.exp(-u_B), "cm^-3")
show("maximum S, wafer B", S_top, "cm/s")
show("band bending u at maximum", u_top)
show("net charge at maximum", Q_top, "cm^-2")
show("net charge at which B imitates A", Q_match, "cm^-2")
show("least N compatible with S of charged B", N_least, "cm^-2")
for dp in (1e13, 1e15):
    show(f"S, B flat, dp={dp:.0e} cm^-3", srh_velocity(0, N_B, dp=dp), "cm/s")
    show(f"S, B charged, dp={dp:.0e} cm^-3",
         srh_velocity(bending(Q_B, dp), N_B, dp=dp), "cm/s")
show("three-state levels from midgap, +/-", BOND[1][0], "eV")
show("three-state cross section, neutral", BOND[0][2], "cm2")
show("three-state cross section, charged", BOND[0][1], "cm2")
show("three-state S, A flat", bond_A, "cm/s")
show("three-state S, B flat", bond_B_flat, "cm/s")
show("three-state S, B charged", bond_B, "cm/s")
show("three-state S, B with uncharged film", bond_bare, "cm/s")
show("band bending u, B with uncharged film", u_bare)
show("three-state exponent of S against Q", bond_slope, "", 4)
show("film charge needed on B", film_charge, "cm^-2")
show("degeneracy: factor on S", fermi_factor)
show("silicon surface field", field / 1e6, "MV/cm")
show("lowest triangular-well level", E_well * 1e3, "meV")
show("extra bending if electrons sit 1 nm deeper", shift_V * 1e3, "mV")
show("factor on S from that 1 nm", shift_factor)
show("Auger part of S", S_auger, "cm/s")
show("relative hole loss across layer, B charged", drop_B)
show("relative hole loss across layer, at maximum", drop_top)
show("oxide thickness", d_ox, "nm")
show("oxide field", field_ox, "MV/cm")
show("rms relative charge fluctuation", rms)
show("relative rise of mean S from fluctuation", 3 * rms**2)
print("tests ok")
```

Running it gives:

```
temperature: 300 K
donor density: 1e+15 cm^-3
intrinsic density: 1e+10 cm^-3
excess density dp: 1e+14 cm^-3
thermal velocity: 1e+07 cm/s
cross section, electrons and holes: 1e-15 cm2
defects, wafer A: 1e+09 cm^-2
defects, wafer B: 1e+11 cm^-2
defects per surface atom, wafer B: 0.000147
net charge, wafer B: 1e+12 cm^-2
thermal voltage: 25.85 mV
S, wafer A, flat band: 9.17 cm/s
S, wafer B, flat band: 917 cm/s
S, wafer B, charged: 0.367 cm/s
S, wafer B, charged, inverse-square law: 0.368 cm/s
S, wafer B, opposite charge: 0.369 cm/s
suppression, B flat / B charged: 2.5e+03
ratio S of A / S of charged B: 25
band bending u, B charged: 7.91
surface potential, B charged: 0.205 V
surface electrons, B charged: 3e+18 cm^-3
surface holes, B charged: 3.67e+10 cm^-3
maximum S, wafer B: 1.66e+03 cm/s
band bending u at maximum: -1.2
net charge at maximum: -1.49e+10 cm^-2
net charge at which B imitates A: 1.95e+11 cm^-2
least N compatible with S of charged B: 2.21e+07 cm^-2
S, B flat, dp=1e+13 cm^-3: 990 cm/s
S, B charged, dp=1e+13 cm^-3: 0.337 cm/s
S, B flat, dp=1e+15 cm^-3: 667 cm/s
S, B charged, dp=1e+15 cm^-3: 0.666 cm/s
three-state levels from midgap, +/-: 0.3 eV
three-state cross section, neutral: 1e-15 cm2
three-state cross section, charged: 1e-14 cm2
three-state S, A flat: 40.2 cm/s
three-state S, B flat: 4.02e+03 cm/s
three-state S, B charged: 3.67 cm/s
three-state S, B with uncharged film: 4.33e+03 cm/s
band bending u, B with uncharged film: -0.777
three-state exponent of S against Q: -1.997
film charge needed on B: 1.1e+12 cm^-2
degeneracy: factor on S: 0.982
silicon surface field: 0.155 MV/cm
lowest triangular-well level: 50.3 meV
extra bending if electrons sit 1 nm deeper: 15.5 mV
factor on S from that 1 nm: 0.55
Auger part of S: 0.00033 cm/s
relative hole loss across layer, B charged: 3.22e-05
relative hole loss across layer, at maximum: 0.0177
oxide thickness: 50 nm
oxide field: 0.464 MV/cm
rms relative charge fluctuation: 0.0399
relative rise of mean S from fluctuation: 0.00477
tests ok
```
